\section*{Sneak-Path Resistance of a Crossbar with Floating Lines}

\section*{Problem}

A resistive memory array has $N$ parallel row lines crossed by $N$ parallel column lines. At each crossing a cell connects the row to the column. Every cell is an ohmic resistor of the same resistance $R$, and there are no selectors in series with the cells.

To read one cell, its row is held at the potential $V$ and its column at zero. These are the selected row and the selected column. The other $n=N-1$ rows and $n$ columns float: they are connected to nothing but their cells. Current can therefore pass from the selected row to the selected column through unselected cells. The resistance of this whole set of detours, with the selected cell left out, is the sneak-path resistance $R_s$.

Take $N=100$, $R=100000\ \Omega$ and $V=0.2\ \mathrm{V}$, which are round model parameters. In parts (a) to (d) the lines, contacts and voltage source have no resistance.

\begin{enumerate}
\item[(a)] Find the potentials of the floating lines.
\item[(b)] Find $R_s$ for general $N$, and its value and its ratio to $R$ for the given array.
\item[(c)] Find the resistance measured between the selected lines with the selected cell in place, and the share of the current that this cell carries.
\item[(d)] The selected cell alone is switched to $10R$. By how much does the measured current change?
\item[(e)] Each piece of line between neighbouring crossings now has resistance $r=1\ \Omega$. The selected cell sits at a corner of the array, and both selected lines are driven at that corner. Estimate the change in $R_s$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Potentials of the floating lines}

A floating line has no external connection, so in the steady state the currents entering it through its cells add up to zero. Since its cells are equal resistors, its potential is the average of the potentials of all the lines it crosses.

This condition fixes the potentials uniquely. Suppose there were two solutions, and let $d$ be their difference on each line. Then $d=0$ on the two driven lines, and on each floating line $d$ is the average of $d$ over the lines it crosses. If the largest value of $d$ were positive, it would occur on a floating line, and an average can equal the largest value only if every member equals it. But each floating column crosses the selected row, and each floating row crosses the selected column, where $d=0$. This is a contradiction, so $d$ is nowhere positive. Exchanging the two solutions shows that it is nowhere negative.

Now exchange any two floating columns. All cells are equal, so the circuit is unchanged, and its unique solution must be unchanged too. The two columns therefore have the same potential. Hence all floating columns share one potential $V_c$, and by the same argument all floating rows share one potential $V_r$.

A floating column crosses the selected row once and the floating rows $n$ times. A floating row crosses the floating columns $n$ times and the selected column once. The sums of the currents entering them are
\begin{align}
\frac{V-V_c}{R}+n\,\frac{V_r-V_c}{R}&=0,\\
n\,\frac{V_c-V_r}{R}+\frac{0-V_r}{R}&=0.
\end{align}
Adding the two equations cancels the terms with $n$ and leaves $V_c+V_r=V$. The second equation gives $nV_c=(n+1)V_r$. Inserting $V_c=V-V_r$ into it gives $nV=(2n+1)V_r$, so
\begin{equation}
V_r=\frac{n}{2n+1}\,V,\qquad V_c=V-V_r=\frac{n+1}{2n+1}\,V .
\end{equation}
With $n=99$,
\begin{equation}
V_c=\frac{100}{199}\times0.2\ \mathrm{V}=0.1005\ \mathrm{V},\qquad
V_r=\frac{99}{199}\times0.2\ \mathrm{V}=0.0995\ \mathrm{V}.
\end{equation}
All floating lines settle close to half the read voltage. The columns lie slightly above it and the rows slightly below, with a difference $V/(2n+1)=0.0010\ \mathrm{V}$.

\subsection*{(b) The sneak-path resistance}

Apart from the selected cell, the cells form three groups:
\begin{itemize}
\item $n$ cells from the selected row to the floating columns,
\item $n^2$ cells from the floating columns to the floating rows,
\item $n$ cells from the floating rows to the selected column.
\end{itemize}
Together with the selected cell this makes $1+2n+n^2=(n+1)^2=N^2$, so every cell has been counted once.

Points at equal potential can be joined without changing any current. Joining all floating columns to each other, and all floating rows to each other, turns each group into a set of parallel resistors. The groups have resistances $R/n$, $R/n^2$ and $R/n$. The floating lines neither supply nor remove charge, so the same total current passes through the three groups in turn. They are in series:
\begin{equation}
R_s=\frac{R}{n}+\frac{R}{n^2}+\frac{R}{n}
=\frac{2n+1}{n^2}\,R=\frac{2N-1}{(N-1)^2}\,R .
\label{eq:sneak}
\end{equation}
For the given array,
\begin{equation}
R_s=(1010.1+10.2+1010.1)\ \Omega=2030.4\ \Omega,\qquad
\frac{R_s}{R}=\frac{199}{9801}=0.0203 .
\end{equation}
The sneak-path resistance is about two percent of the resistance of one cell.

The two outer groups supply almost all of it. The middle group has $9801$ cells in parallel and adds only $10.2\ \Omega$. The current is limited by the $99$ cells through which it must leave the selected row and the $99$ cells through which it must reach the selected column.

\paragraph{Counting routes.}
The shortest detour passes through three cells, one from each group, and there are $n^2$ such routes. Treating them as separate resistors $3R$ in parallel would give $3R/n^2=30.6\ \Omega$, which is too small by a factor of $66$. The routes are not separate, because each outer cell belongs to $n$ of them.

The count can be repaired. Replace each outer cell by $n$ parallel strands of resistance $nR$, which together again have resistance $R$, and give one strand to each route. A route then has resistance $nR+R+nR=(2n+1)R$. The routes meet on floating lines only at points of equal potential, so they may be separated there. The $n^2$ separate routes in parallel give $(2n+1)R/n^2$, in agreement with Eq.~\eqref{eq:sneak}.

\paragraph{Small, large and rectangular arrays.}
For $N=2$ there is one detour through three cells, and Eq.~\eqref{eq:sneak} gives $R_s=3R$, as it must. The ratio $R_s/R$ falls to $0.235$ for $N=10$, $0.070$ for $N=30$ and $0.0203$ for $N=100$. For large $N$ the middle group becomes negligible and
\begin{equation}
R_s\approx\frac{2R}{N}.
\end{equation}
At $N=100$ this gives $2000\ \Omega$, which is $1.5$ percent below the full result. Two percent is thus a property of this array size and not of crossbars in general.

With $M$ rows and $N$ columns the same grouping applies. There are $N-1$ cells leaving the selected row, $(M-1)(N-1)$ cells in the middle, and $M-1$ cells reaching the selected column:
\begin{equation}
R_s=R\left[\frac{1}{N-1}+\frac{1}{(M-1)(N-1)}+\frac{1}{M-1}\right]
=\frac{M+N-1}{(M-1)(N-1)}\,R .
\end{equation}
If $N$ grows at fixed $M$, this tends to $R/(M-1)$. The few cells on the selected column then limit the current.

\subsection*{(c) What the terminals measure}

The selected cell joins the same two lines as the sneak network, so the two are in parallel. Their conductances add:
\begin{equation}
\frac{1}{R_{\mathrm{tot}}}=\frac1R+\frac{n^2}{(2n+1)R}
=\frac{n^2+2n+1}{(2n+1)R}=\frac{N^2}{(2N-1)R},
\end{equation}
where $n+1=N$ and $2n+1=2N-1$ were used. Therefore
\begin{equation}
R_{\mathrm{tot}}=\frac{2N-1}{N^2}\,R=\frac{199}{10000}\times100000\ \Omega=1990\ \Omega .
\end{equation}
This is $1.99$ percent of $R$. It is close to $R_s$ because the selected cell adds little conductance to the sneak network, but the two quantities are different.

The currents through the selected cell and through the sneak network are
\begin{equation}
I_{\mathrm{cell}}=\frac{V}{R}=2.000\ \mu\mathrm{A},\qquad
I_s=\frac{V}{R_s}=98.503\ \mu\mathrm{A},
\end{equation}
and the terminals carry their sum, $I_{\mathrm{tot}}=100.503\ \mu\mathrm{A}$. The share of the selected cell is
\begin{equation}
\frac{I_{\mathrm{cell}}}{I_{\mathrm{tot}}}=\frac{V/R}{V/R_{\mathrm{tot}}}
=\frac{R_{\mathrm{tot}}}{R}=0.0199 .
\end{equation}

\subsection*{(d) Switching the selected cell}

The selected cell touches no floating line, so its resistance does not appear in the equations for $V_c$ and $V_r$. With both selected lines held at fixed potentials, the sneak current stays at $98.503\ \mu\mathrm{A}$. Only the current of the selected cell changes, from $V/R$ to $V/(10R)$:
\begin{equation}
\Delta I=\frac{V}{R}-\frac{V}{10R}=0.9\,\frac{V}{R}=1.800\ \mu\mathrm{A}.
\end{equation}
The terminal current falls from $100.503\ \mu\mathrm{A}$ to $98.703\ \mu\mathrm{A}$, a decrease of $1.79$ percent. For an isolated cell the same switching would lower the current by $90$ percent.

The small signal would be usable if the sneak current were known and constant. In a memory it depends on the data in the other cells. A change of $1.8$ percent in the sneak current is as large as the signal, so different data elsewhere can be mistaken for a different state of the selected cell.

\paragraph{A selector that is strong enough.}
Let each cell now include a selector, so that its current is a continuous, strictly increasing function $I(U)$ of its voltage $U$, with $I(-U)=-I(U)$. Look for a solution in which the floating columns again share one potential and the floating rows another. Let $u_1$, $w$ and $u_2$ be the voltage drops across a cell of the first, middle and last group. Current balance on a floating column and on a floating row reads
\begin{equation}
I(u_1)=n\,I(w),\qquad n\,I(w)=I(u_2).
\end{equation}
Hence $u_1=u_2=u$, and the drops add up to $2u+w=V$. Since $I(w)=I(u)/n$, the middle drop satisfies $0<w\le u$, so
\begin{equation}
\frac V3\le u<\frac V2 .
\end{equation}
Such a solution exists: with $w=V-2u$, the difference $I(u)-nI(w)$ is not positive at $u=V/3$ and is positive at $u=V/2$, so it vanishes at some $u$ in this range. It is also the only solution. If there were two different ones, name them so that the first exceeds the second on some floating line, and take the floating line where it does so by the most. Every cell on that line would carry at least as much current out of it in the first solution as in the second, and the cell to the driven line would carry strictly more. The currents could then not add up to zero in both solutions.

The sneak current is $nI(u)$, which is less than $nI(V/2)$, while the selected cell carries $I(V)$. It is therefore sufficient for the selected cell to carry more than half of the terminal current that
\begin{equation}
\frac{I(V)}{I(V/2)}\ge n .
\end{equation}
For $N=100$ it is enough that the current rises by a factor of $99$ between half and full read voltage. An ohmic cell offers a factor of $2$. This is a sufficient condition for identical cells, and it is not a complete design rule for an array that holds data.

\subsection*{(e) Resistance of the lines}

Let $I$ be the total sneak current. As an approximation, keep the equal division found above: each outer cell carries $I/n$ and each middle cell $I/n^2$. This is reasonable as long as the voltage drops along the lines are small compared with those across the outer cells.

Number the crossings on the selected row $1,2,\dots,n$, starting next to the driven corner. Segment $m$, which ends at crossing $m$, feeds the cells $m,\dots,n$ and carries the current $(n-m+1)I/n$. The drop along the line from the corner to crossing $k$ is the sum over the segments $m=1,\dots,k$. In the average of this drop over all $k$, segment $m$ is counted for the $n-m+1$ crossings with $k\ge m$. The average drop is therefore
\begin{equation}
rI\sum_{m=1}^{n}\frac{n-m+1}{n}\cdot\frac{n-m+1}{n}
=\frac{rI}{n^2}\sum_{q=1}^{n}q^2
=rI\,\frac{(n+1)(2n+1)}{6n},
\end{equation}
with $q=n-m+1$ and $\sum_{q=1}^n q^2=n(n+1)(2n+1)/6$.

The selected column collects equal currents from $n$ cells and gives the same average drop. A floating column receives $I/n$ at one end and distributes it equally over $n$ cells. A floating row collects the same current and delivers it at one end. Each of these lines has the same pattern with $I/n$ in place of $I$, so its average drop is smaller by the factor $1/n$.

Every route from the driven row to the driven column must have the same total drop. With the current division held equal this cannot hold for each route separately, so it is imposed on the average over all $n^2$ routes. The cells contribute $IR_s$, and the lines add $I\,\Delta R$ with
\begin{equation}
\Delta R\approx 2r\left(1+\frac1n\right)\frac{(n+1)(2n+1)}{6n}.
\end{equation}
For $n=99$ and $r=1\ \Omega$,
\begin{equation}
\Delta R\approx2\times\frac{100}{99}\times\frac{100\times199}{594}\ \Omega=67.7\ \Omega .
\end{equation}

The current division can also be left free. Each crossing is given two nodes, one on the row and one on the column, and the current balance at all $20000$ nodes is solved numerically as a sparse linear system. This gives $R_s=2097.7\ \Omega$, an increase of $67.2\ \Omega$. The estimate is $0.6$ percent above this increase. The lines raise the sneak-path resistance by $3.3$ percent, to $2.10$ percent of $R$.

For large $N$ the estimate becomes $\Delta R\approx2rN/3$, while $R_s\approx2R/N$. Their ratio is
\begin{equation}
\frac{\Delta R}{R_s}\approx\frac{rN^2}{3R}.
\end{equation}
Ideal lines are a good assumption when $N^2r\ll3R$. As long as the relative correction is small, it grows as $N^2$; once it is no longer small, the current division shifts toward the driven corner and the growth is slower. A value of $r$ that is harmless at $N=100$ therefore need not be harmless in a much larger array.

Numbers in the example were calculated in double precision.
